# Why a p-channel pull-up reaches the supply and a diode-connected n-channel load does not: a numerical check

```python
"""
Result under test: in the square-law model a p-channel pull-up (source at the
supply, gate at 0) charges a capacitor towards the full supply, while an
n-channel load with gate and drain at the supply stops one threshold below it.

Symbols: supply = VDD (V); vt = threshold magnitude (V), equal for both types;
gain = mobility * insulator capacitance per area * width / length (A/V^2);
drive = supply - vt (V); load_cap = charged capacitance (F);
swing = gate voltage per decade of subthreshold current (V).
Independent road: the current is a sum of local channel charge over slices of
channel potential, and the charging equation is stepped numerically.
Device parameters are rough typical values for oxide thin-film transistors.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

supply, vt = 5.0, 1.0
thickness, eps_r = 40e-9, 8.0
length, width_n, width_p = 10e-6, 10e-6, 100e-6
mobility_n, mobility_p = 10e-4, 1e-4          # m^2/(V s)
load_cap = 20e-12
swing = 0.20
leak = 10e-12
cap_area = eps_r * const.epsilon_0 / thickness
gain_n = mobility_n * cap_area * width_n / length
gain_p = mobility_p * cap_area * width_p / length
drive = supply - vt

SLICES = 2000
MIDPOINTS = (np.arange(SLICES) + 0.5) / SLICES


def channel_current(kind, gate, low, high, threshold=vt, smooth=0.0):
    """Current between channel ends at potentials low and high, by slices.
    smooth = 0: no charge below threshold; otherwise an exponential tail
    with e-folding voltage smooth."""
    potential = low + (high - low) * MIDPOINTS
    if kind == "n":
        excess, gain = gate - threshold - potential, gain_n
    else:
        excess, gain = potential - gate - threshold, gain_p
    if smooth > 0:
        charge = smooth * np.logaddexp(0.0, excess / smooth)
    else:
        charge = np.maximum(excess, 0.0)
    return gain * charge.mean() * (high - low)


def n_diode(out, smooth=0.0):
    return channel_current("n", supply, out, supply, smooth=smooth)


def p_pullup(out):
    return channel_current("p", 0.0, out, supply)


def stopping_level(current):
    """Highest output voltage at which the load still delivers current."""
    low, high = 0.0, supply
    for _ in range(45):
        middle = 0.5 * (low + high)
        if current(middle) > 0:
            low = middle
        else:
            high = middle
    return low


def charge_up(current, times, start):
    """Fourth-order Runge-Kutta solution of load_cap dV/dt = current(V)."""
    volts = [start]
    for dt in np.diff(times):
        v = volts[-1]
        a = current(v) / load_cap
        b = current(v + 0.5 * dt * a) / load_cap
        c = current(v + 0.5 * dt * b) / load_cap
        d = current(v + dt * c) / load_cap
        volts.append(v + dt * (a + 2 * b + 2 * c + d) / 6)
    return np.array(volts)


# Derived formulas
tau_p = load_cap / (gain_p * drive)
ramp_time = 2 * load_cap * vt / (gain_p * drive**2)


def n_formula(t, start=0.0):
    gap = drive - start
    return drive - gap / (1 + gain_n * gap * t / (2 * load_cap))


def p_formula(t):
    ramp = gain_p * drive**2 * t / (2 * load_cap)
    late = np.maximum(t - ramp_time, 0.0)
    tail = supply - 2 * drive / (1 + np.exp(late / tau_p))
    return np.where(t < ramp_time, ramp, tail)


# Static current laws against the slice sum
for out in (0.0, 0.6, 2.0, 3.5):
    law_n = 0.5 * gain_n * (drive - out)**2
    short = min(supply - out, drive)
    law_p = gain_p * (drive * short - short**2 / 2)
    assert abs(n_diode(out) / law_n - 1) < 1e-4
    assert abs(p_pullup(out) / law_p - 1) < 1e-4

# Stopping levels, with controls that separate gate connection from carrier
level_n = stopping_level(n_diode)
level_p = stopping_level(p_pullup)
level_p_diode = stopping_level(
    lambda v: channel_current("p", v, v, supply))
level_half = stopping_level(
    lambda v: channel_current("n", supply + 0.5 * vt, v, supply))
level_boost = stopping_level(
    lambda v: channel_current("n", supply + 2 * vt, v, supply))
slice_tol = 1e-3                              # slice width near the cutoff
assert abs(level_n - (supply - vt)) < slice_tol
assert abs(level_p - supply) < 1e-9
assert abs(level_p_diode - (supply - vt)) < slice_tol
assert abs(level_half - (supply - 0.5 * vt)) < slice_tol
assert abs(level_boost - supply) < 1e-9

# Changed thresholds: the n level follows; the p level stays at the supply
# as long as the threshold magnitude is below the supply
shifted = 1.5 * vt
level_n_shift = stopping_level(
    lambda v: channel_current("n", supply, v, supply, threshold=shifted))
level_p_shift = stopping_level(
    lambda v: channel_current("p", 0.0, v, supply, threshold=shifted))
assert abs(level_n_shift - (supply - shifted)) < slice_tol
assert abs(level_p_shift - supply) < 1e-9
level_p_dead = stopping_level(
    lambda v: channel_current("p", 0.0, v, supply, threshold=1.2 * supply))
assert level_p_dead < 1e-9

# Waveforms
times_n = np.linspace(0, 400e-6, 4001)
times_p = np.linspace(0, 30e-6, 3001)
wave_n = charge_up(n_diode, times_n, 0.0)
wave_n_late_start = charge_up(n_diode, times_n, 2.0)
wave_p = charge_up(p_pullup, times_p, 0.0)
assert np.max(abs(wave_n - n_formula(times_n))) < 1e-4
assert np.max(abs(wave_n_late_start - n_formula(times_n, 2.0))) < 1e-4
assert np.max(abs(wave_p - p_formula(times_p))) < 1e-4
decay = np.log((supply - wave_p[2000]) / (supply - wave_p[3000]))
tau_seen = (times_p[3000] - times_p[2000]) / decay
assert abs(tau_seen / tau_p - 1) < 2e-3

# Time to come within a margin of each load's own limit
margin = 0.1
settle_n = 2 * load_cap / gain_n * (1 / margin - 1 / drive)
settle_p = ramp_time + tau_p * np.log(2 * drive / margin - 1)
assert abs(np.interp(drive - margin, wave_n, times_n) / settle_n - 1) < 1e-3
assert abs(np.interp(supply - margin, wave_p, times_p) / settle_p - 1) < 1e-3

# Driver leakage: steady shortfall below the supply
drop_p = brentq(lambda s: p_pullup(supply - s) - leak, 1e-12, 1, xtol=1e-14)
drop_n = brentq(lambda s: n_diode(supply - s) - leak, 0.5, 4)
assert abs(drop_p / (leak / (gain_p * drive)) - 1) < 1e-4
assert abs(drop_n - (vt + np.sqrt(2 * leak / gain_n))) < 2e-4

# Subthreshold conduction of the n load
tail_volt = swing / np.log(10)
log_times = np.concatenate(([0.0], np.logspace(-8, -1, 1051)))
creep = charge_up(lambda v: n_diode(v, tail_volt), log_times, 0.0)
creep_at = {t: np.interp(t, log_times, creep) for t in (1e-4, 1e-3, 1e-2, 1e-1)}
creep_decade = creep_at[1e-1] - creep_at[1e-2]
assert abs(creep_decade / swing - 1) < 0.03   # end corrections of about 1%


def leaky_drop(tail):
    return brentq(lambda s: n_diode(supply - s, tail) - leak, 1e-3, 4)


room, warm = 300.0, 333.0
drop_room = leaky_drop(tail_volt)
drop_warm = leaky_drop(tail_volt * warm / room)
assert drop_p < drop_warm < drop_room < drop_n
driver_off = channel_current("n", 0.0, 0.0, supply, smooth=tail_volt)

# Poor off-state of the p-channel device: effect on the LOW output
on_off = 1e3
p_off = p_pullup(0.0) / on_off
low_level = brentq(
    lambda v: channel_current("n", supply, 0.0, v) - p_off, 1e-9, 1)
assert abs(low_level / (p_off / (gain_n * drive)) - 1) < 1e-3

# Contact resistance, device capacitance, insulator field and tunnelling
on_resistance = 1 / (gain_p * drive)
contact = 1.0 / width_p                       # 100 ohm cm = 1 ohm m
gate_cap_p = cap_area * width_p * length
field = supply / thickness
barrier_ev, mass_ratio = 2.5, 0.3
barrier = barrier_ev * const.e
mass = mass_ratio * const.m_e
exponent = (4 * np.sqrt(2 * mass) * barrier**1.5
            / (3 * const.hbar * const.e * field))
prefactor = (const.e**3 * field**2
             / (16 * np.pi**2 * const.hbar * barrier * mass_ratio))
log_tunnel = np.log10(prefactor * width_p * length) - exponent / np.log(10)
assert log_tunnel < np.log10(leak)

print(f"supply {supply:.1f} V, threshold magnitudes {vt:.1f} V")
print(f"insulator {thickness*1e9:.0f} nm, relative permittivity {eps_r:.1f}")
print(f"insulator capacitance {cap_area*1e5:.1f} nF/cm2".replace(
    f"{cap_area*1e5:.1f}", f"{cap_area*1e5:.1f}"))
print(f"mobility n {mobility_n*1e4:.0f}, p {mobility_p*1e4:.0f} cm2/Vs")
print(f"width n {width_n*1e6:.0f}, p {width_p*1e6:.0f} um; "
      f"length {length*1e6:.0f} um")
print(f"gain n {gain_n*1e6:.3f}, p {gain_p*1e6:.3f} uA/V2")
print(f"load capacitance {load_cap*1e12:.0f} pF")
print(f"initial current n {n_diode(0)*1e6:.2f}, p {p_pullup(0)*1e6:.2f} uA")
print(f"current at output {drive:.1f} V: n {n_diode(drive)*1e6:.2f}, "
      f"p {p_pullup(drive)*1e6:.2f} uA")
print("stopping levels from the slice sum:")
print(f"  n diode-connected {level_n:.3f} V")
print(f"  p pull-up, gate at 0 {level_p:.3f} V")
print(f"  p diode-connected {level_p_diode:.3f} V")
print(f"  n, gate at {supply+0.5*vt:.1f} V: {level_half:.3f} V")
print(f"  n, gate at {supply+2*vt:.1f} V: {level_boost:.3f} V")
print(f"  threshold {shifted:.1f} V: n diode {level_n_shift:.3f}, "
      f"p pull-up {level_p_shift:.3f} V")
print(f"  p pull-up, threshold {1.2*supply:.1f} V: {level_p_dead:.3f} V")
print(f"p ramp time {ramp_time*1e6:.2f} us, p time constant "
      f"{tau_p*1e6:.2f} us")
print(f"n time scale 2C/(k y0) {2*load_cap/(gain_n*drive)*1e6:.2f} us")
for t in (1e-6, 5e-6, 20e-6, 100e-6):
    print(f"output at {t*1e6:.0f} us: n {n_formula(t):.3f}, "
          f"p {float(p_formula(t)):.3f} V")
print(f"time to within {margin:.1f} V of own limit: n {settle_n*1e6:.1f}, "
      f"p {settle_p*1e6:.1f} us")
print(f"driver leakage assumed {leak*1e12:.0f} pA")
print(f"shortfall with leakage, square law: n {drop_n:.4f} V, "
      f"p {drop_p*1e6:.2f} uV")
print(f"subthreshold swing {swing:.2f} V/decade at {room:.0f} K")
for t, v in creep_at.items():
    print(f"n output with subthreshold, no leakage, {t*1e3:.1f} ms: {v:.3f} V")
print(f"n creep from 10 to 100 ms {creep_decade:.3f} V")
print(f"n shortfall, subthreshold and leakage, {room:.0f} K: {drop_room:.3f} V")
print(f"same at {warm:.0f} K, swing scaled with T: {drop_warm:.3f} V")
print(f"driver subthreshold current at zero gate {driver_off*1e12:.2f} pA")
print(f"p on/off ratio assumed {on_off:.0f}, off current {p_off*1e9:.1f} nA")
print(f"low output raised to {low_level*1e3:.2f} mV by p off current")
print(f"idle power with output low {p_off*supply*1e9:.0f} nW")
print(f"p on-resistance {on_resistance/1e3:.0f} kohm, "
      f"contacts {contact/1e3:.0f} kohm")
print(f"p gate capacitance {gate_cap_p*1e12:.2f} pF, "
      f"{100*gate_cap_p/load_cap:.1f} % of load")
print(f"insulator field with the full supply across it {field*1e-8:.2f} MV/cm")
print(f"tunnel barrier {barrier_ev:.1f} eV, mass {mass_ratio:.1f} m_e, "
      f"exponent {exponent:.0f}")
print(f"log10 of p gate tunnel current in A, zero-temperature limit: {log_tunnel:.0f}")
print("done: every assertion held")
```

Printed output:

```
supply 5.0 V, threshold magnitudes 1.0 V
insulator 40 nm, relative permittivity 8.0
insulator capacitance 177.1 nF/cm2
mobility n 10, p 1 cm2/Vs
width n 10, p 100 um; length 10 um
gain n 1.771, p 1.771 uA/V2
load capacitance 20 pF
initial current n 14.17, p 14.17 uA
current at output 4.0 V: n 0.00, p 6.20 uA
stopping levels from the slice sum:
  n diode-connected 4.000 V
  p pull-up, gate at 0 5.000 V
  p diode-connected 4.000 V
  n, gate at 5.5 V: 4.500 V
  n, gate at 7.0 V: 5.000 V
  threshold 1.5 V: n diode 3.500, p pull-up 5.000 V
  p pull-up, threshold 6.0 V: 0.000 V
p ramp time 1.41 us, p time constant 2.82 us
n time scale 2C/(k y0) 5.65 us
output at 1 us: n 0.602, p 0.708 V
output at 5 us: n 1.878, p 3.247 V
output at 20 us: n 3.119, p 4.989 V
output at 100 us: n 3.786, p 5.000 V
time to within 0.1 V of own limit: n 220.2, p 13.7 us
driver leakage assumed 10 pA
shortfall with leakage, square law: n 1.0034 V, p 1.41 uV
subthreshold swing 0.20 V/decade at 300 K
n output with subthreshold, no leakage, 0.1 ms: 3.825 V
n output with subthreshold, no leakage, 1.0 ms: 4.159 V
n output with subthreshold, no leakage, 10.0 ms: 4.375 V
n output with subthreshold, no leakage, 100.0 ms: 4.577 V
n creep from 10 to 100 ms 0.202 V
n shortfall, subthreshold and leakage, 300 K: 0.376 V
same at 333 K, swing scaled with T: 0.291 V
driver subthreshold current at zero gate 0.13 pA
p on/off ratio assumed 1000, off current 14.2 nA
low output raised to 2.00 mV by p off current
idle power with output low 71 nW
p on-resistance 141 kohm, contacts 10 kohm
p gate capacitance 1.77 pF, 8.9 % of load
insulator field with the full supply across it 1.25 MV/cm
tunnel barrier 2.5 eV, mass 0.3 m_e, exponent 118
log10 of p gate tunnel current in A, zero-temperature limit: -50
done: every assertion held
```
